**Linear depletion law of an ungated two-dimensional contact**

For a fully depleted sheet the width is \(W=C\varepsilon V/(eN)\), where \(\varepsilon\) is the permittivity of the surroundings, \(V\) the band bending, \(e\) the elementary charge and \(N\) the sheet doping. The factor \(C\) is \(4/\pi\) for a thin coplanar metal and \(2\) for a tall metal wall. The program asserts that the SI units fix the powers uniquely, both for the sheet and for a bulk contact. It then solves the discretized Coulomb problem with image charges and finds the depletion edge from the condition that the electron density is not negative. The widths are asserted to agree with the formulas within two 1 nm grid cells, and the scaling exponents within 0.04. For both sheet geometries, the potential at \(W/2\) (relative to \(V\)) and the net charge at \(2W\) (relative to \(eN\)) are asserted to agree within 0.01. The output shows exponents of \(V\) and doping of 0.992 and −1.005 for the coplanar metal, 0.998 and −1.003 for the wall, and 0.503 and −0.493 for the bulk contact.

## Numerical check

```python
# Result under test: an ungated, fully depleted 2D sheet next to a metal has
#   W = C * eps * V / (e N),   C = 4/pi (thin coplanar metal), C = 2 (metal wall),
# whereas a bulk planar contact has W = sqrt(2 eps V / (e N3)).
# W: depletion width, V: band bending, N: sheet doping, N3: bulk doping,
# eps: permittivity of the uniform surroundings, e: elementary charge.
# The numerical side finds the depletion edge from Coulomb's law with image
# charges and from the requirement that the electron density is not negative.
import numpy as np
import sympy as sp
from scipy.constants import e, epsilon_0, k
from scipy.integrate import quad

# ---------- dimensional analysis in SI base units (kg, m, s, A) ----------
dim_eps = [-1, -3, 4, 2]
dim_volt = [1, 2, -3, -1]
dim_sheet = [0, -2, 1, 1]
dim_bulk = [0, -3, 1, 1]
dim_length = sp.Matrix([0, 1, 0, 0])


def length_exponents(dim_charge):
    matrix = sp.Matrix([dim_eps, dim_volt, dim_charge]).T
    assert matrix.rank() == 3          # the solution is unique
    a, b, c = sp.symbols("a b c")
    solutions = list(sp.linsolve((matrix, dim_length), a, b, c))
    assert len(solutions) == 1
    return solutions[0]


exp_sheet = length_exponents(dim_sheet)
exp_bulk = length_exponents(dim_bulk)
assert tuple(exp_sheet) == (1, 1, -1)
half = sp.Rational(1, 2)
assert tuple(exp_bulk) == (half, half, -half)

# ---------- model parameters ----------
eps_rel = 4.0
eps = eps_rel * epsilon_0
V0 = 0.5            # volt
N0 = 1e15           # per square metre
N3 = 1e22           # per cubic metre
nm = 1e-9

# ---------- grid: uniform near the contact, then slowly widening ----------
h = 1.0 * nm
n_uniform = 600
near = h * np.arange(n_uniform + 1)
far = near[-1] + np.cumsum(h * 1.05 ** np.arange(1, 271))
edges = np.concatenate([near, far])
centres = 0.5 * (edges[1:] + edges[:-1])


def kernel_coplanar():
    # line charge beside a grounded half-plane, integrated over each cell
    u = np.sqrt(centres)[:, None]
    q = np.sqrt(edges)[None, :]
    prim = (q**2 - u**2) * np.log(np.abs((q + u) / (q - u))) + 2 * u * q
    return np.diff(prim, axis=1) / (2 * np.pi * eps)


def kernel_wall():
    # line charge in front of a grounded plane, integrated over each cell
    def prim_log(t):
        return t * np.log(np.abs(t)) - t
    x = centres[:, None]
    q = edges[None, :]
    prim = prim_log(q + x) - prim_log(q - x)
    return np.diff(prim, axis=1) / (2 * np.pi * eps)


def kernel_bulk():
    # charged planes in front of a metal, no field at the far end
    x = centres[:n_uniform]
    return np.minimum(x[:, None], x[None, :]) * h / eps


def solve_depletion(kernel, volt, dop_charge):
    """Return width, net charge and potential of the depletion problem."""
    size = len(kernel)

    def net_charge(m):
        s = np.full(size, dop_charge)
        rhs = volt - kernel[m:, :m] @ s[:m]
        s[m:] = np.linalg.solve(kernel[m:, m:], rhs)
        return s

    low, high = 0, n_uniform - 1
    while high - low > 1:
        mid = (low + high) // 2
        if net_charge(mid)[mid] > dop_charge:
            low = mid       # negative electron density: deplete more
        else:
            high = mid
    s = net_charge(high)
    phi = kernel @ s
    assert np.all(s <= dop_charge * (1 + 1e-6))
    assert np.all(phi <= volt * (1 + 1e-6))
    return centres[high], s, phi


# ---------- derived formulas ----------
def field_coplanar(x, W, sigma):
    return sigma / (2 * eps) * np.sqrt((W - x) / x)


def field_wall(x, W, sigma):
    return sigma / (np.pi * eps) * np.arccosh(W / x)


def charge_coplanar(x, W):
    return 1 - np.sqrt(1 - W / x)


def charge_wall(x, W):
    return 2 / np.pi * np.arcsin(W / x)


cases = {
    "coplanar": (kernel_coplanar(), 4 / np.pi, field_coplanar, charge_coplanar),
    "wall": (kernel_wall(), 2.0, field_wall, charge_wall),
}
sigma0 = e * N0
natural = eps * V0 / sigma0
report = {}

for name, (kernel, C, field, charge) in cases.items():
    widths = []
    for fv, fn in [(1, 1), (2, 1), (1, 2)]:
        W_num, s, phi = solve_depletion(kernel, fv * V0, fn * sigma0)
        W_formula = C * eps * fv * V0 / (fn * sigma0)
        assert abs(W_num - W_formula) < 2 * h      # grid resolution
        widths.append(W_num)
        if (fv, fn) == (1, 1):
            W = W_formula
            # fraction of the band bending reached at half the width;
            # x = W t^2 removes the singularity at the metal
            def drop(t_end):
                return quad(lambda t: field(W * t * t, W, sigma0)
                            * 2 * W * t, 0, t_end)[0]
            assert abs(drop(1.0) / V0 - 1) < 1e-6
            mid_formula = drop(np.sqrt(0.5)) / V0
            mid_num = np.interp(W / 2, centres, phi) / V0
            assert abs(mid_formula - mid_num) < 0.01
            out_formula = charge(2 * W, W)
            out_num = np.interp(2 * W, centres, s) / sigma0
            assert abs(out_formula - out_num) < 0.01
    p_volt = np.log(widths[1] / widths[0]) / np.log(2)
    p_dope = np.log(widths[2] / widths[0]) / np.log(2)
    # one-cell uncertainty of the widths limits the exponents
    assert abs(p_volt - 1) < 0.04 and abs(p_dope + 1) < 0.04
    report[name] = (C, W, widths, p_volt, p_dope,
                    mid_formula, mid_num, out_formula, out_num)

bulk_kernel = kernel_bulk()
bulk_num, bulk_formula = [], []
for fv, fn in [(1, 1), (2, 1), (1, 2)]:
    W_num, _, _ = solve_depletion(bulk_kernel, fv * V0, fn * e * N3)
    W_formula = np.sqrt(2 * eps * fv * V0 / (fn * e * N3))
    assert abs(W_num - W_formula) < 2 * h
    bulk_num.append(W_num)
    bulk_formula.append(W_formula)
b_volt = np.log(bulk_num[1] / bulk_num[0]) / np.log(2)
b_dope = np.log(bulk_num[2] / bulk_num[0]) / np.log(2)
assert abs(b_volt - 0.5) < 0.04 and abs(b_dope + 0.5) < 0.04

# ---------- printed results ----------
print("exponents of (eps, V, sheet charge):", tuple(exp_sheet))
print("exponents of (eps, V, bulk charge):", tuple(exp_bulk))
print(f"relative permittivity: {eps_rel:.1f}")
print(f"band bending V: {V0:.2f} V")
print(f"sheet doping N: {N0 * 1e-4:.2e} cm^-2")
print(f"sheet charge eN: {sigma0:.4e} C/m^2")
print(f"natural length eps V/(eN): {natural / nm:.1f} nm")
for name, r in report.items():
    C, W, w, pv, pn, mf, mn, of, on = r
    print(f"{name}: coefficient C: {C:.4f}")
    print(f"{name}: W formula: {W / nm:.1f} nm")
    print(f"{name}: W formula, V doubled: {2 * W / nm:.1f} nm")
    print(f"{name}: W formula, N doubled: {W / 2 / nm:.1f} nm")
    print(f"{name}: W numerical (base, 2V, 2N): "
          f"{w[0] / nm:.1f}, {w[1] / nm:.1f}, {w[2] / nm:.1f} nm")
    print(f"{name}: numerical exponents of V, N: {pv:.3f}, {pn:.3f}")
    print(f"{name}: potential/V at W/2, formula, numerical: {mf:.3f}, {mn:.3f}")
    print(f"{name}: charge/(eN) at 2W, formula, numerical: {of:.3f}, {on:.3f}")
print(f"bulk doping N3: {N3 * 1e-6:.2e} cm^-3")
print("bulk: W formula (base, 2V, 2N3): "
      + ", ".join(f"{w / nm:.1f}" for w in bulk_formula) + " nm")
print("bulk: W numerical (base, 2V, 2N3): "
      + ", ".join(f"{w / nm:.1f}" for w in bulk_num) + " nm")
print(f"bulk: numerical exponents of V, N3: {b_volt:.3f}, {b_dope:.3f}")
print(f"grid cell near the contact: {h / nm:.1f} nm")
print(f"mean dopant spacing N^(-1/2): {N0 ** -0.5 / nm:.1f} nm")
print(f"thermal voltage at 300 K: {k * 300 / e * 1e3:.2f} mV")
print(f"thermal voltage / V: {k * 300 / e / V0:.4f}")
print("success")
```

It prints:

```
exponents of (eps, V, sheet charge): (1, 1, -1)
exponents of (eps, V, bulk charge): (1/2, 1/2, -1/2)
relative permittivity: 4.0
band bending V: 0.50 V
sheet doping N: 1.00e+11 cm^-2
sheet charge eN: 1.6022e-04 C/m^2
natural length eps V/(eN): 110.5 nm
coplanar: coefficient C: 1.2732
coplanar: W formula: 140.7 nm
coplanar: W formula, V doubled: 281.5 nm
coplanar: W formula, N doubled: 70.4 nm
coplanar: W numerical (base, 2V, 2N): 141.5, 281.5, 70.5 nm
coplanar: numerical exponents of V, N: 0.992, -1.005
coplanar: potential/V at W/2, formula, numerical: 0.818, 0.818
coplanar: charge/(eN) at 2W, formula, numerical: 0.293, 0.293
wall: coefficient C: 2.0000
wall: W formula: 221.1 nm
wall: W formula, V doubled: 442.1 nm
wall: W formula, N doubled: 110.5 nm
wall: W numerical (base, 2V, 2N): 221.5, 442.5, 110.5 nm
wall: numerical exponents of V, N: 0.998, -1.003
wall: potential/V at W/2, formula, numerical: 0.753, 0.753
wall: charge/(eN) at 2W, formula, numerical: 0.333, 0.333
bulk doping N3: 1.00e+16 cm^-3
bulk: W formula (base, 2V, 2N3): 148.7, 210.3, 105.1 nm
bulk: W numerical (base, 2V, 2N3): 148.5, 210.5, 105.5 nm
bulk: numerical exponents of V, N3: 0.503, -0.493
grid cell near the contact: 1.0 nm
mean dopant spacing N^(-1/2): 31.6 nm
thermal voltage at 300 K: 25.85 mV
thermal voltage / V: 0.0517
success
```
